# Thermal phonons in spontaneous and stimulated Raman scattering in silicon: a numerical check

```python
"""Thermal occupation in spontaneous and stimulated Raman scattering in silicon.

Result under test: spontaneous Stokes scattering carries n+1, while the net
stimulated gain (emission minus reverse process) is, at the line centre,
    g = w_s chi1^2 / (2 n_s n_p c^2 rho W G), with no factor n or n+1.
w_s: Stokes angular frequency; chi1: d(susceptibility)/d(displacement), SI;
n_s, n_p: refractive indices; rho: reduced mass density of the phonon;
W, G: phonon angular frequency and full width at half maximum (angular);
n: Bose occupation of the Raman phonon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm


def bose(omega, temperature):
    return 1 / np.expm1(sc.hbar * omega / (sc.k * temperature))


def raman_gain(w_pump, w_drive, chi1, width, w_phonon, rho, n_p, n_s, c):
    """Intensity gain factor for pump minus Stokes frequency w_drive."""
    response = w_drive * width / (
        (w_phonon**2 - w_drive**2)**2 + (w_drive * width)**2)
    return (w_pump - w_drive) * chi1**2 * response / (2*n_p*n_s*c**2*rho)


# --- Test: exact evolution of three quantised modes, p <-> s + b ---
def transfer_rate(p, s, b, time=1e-4):
    """Mean number of quanta moved from p into s and b, over time squared."""
    k = np.arange(-min(s, b), p + 1)
    if len(k) == 1:
        return 0.0
    left = k[:-1]
    hop = np.sqrt((p - left) * (s + left + 1.0) * (b + left + 1.0))
    energy, vec = np.linalg.eigh(np.diag(hop, 1) + np.diag(hop, -1))
    start = min(s, b)
    amplitude = vec @ (np.exp(-1j * energy * time) * vec[start])
    return float(np.sum(k * np.abs(amplitude)**2) / time**2)


def thermal_weights(mean, size):
    weight = (mean / (1 + mean))**np.arange(size)
    return weight / weight.sum()


pump_quanta = 12
seed_slopes = []
for mean_n in (0.09, 2.0):
    weights = thermal_weights(mean_n, 90)
    rates = [sum(w * transfer_rate(pump_quanta, seed, b)
                 for b, w in enumerate(weights)) for seed in (0, 3, 4)]
    assert abs(rates[0] / (pump_quanta * (mean_n + 1)) - 1) < 1e-3
    slope = rates[2] - rates[1]
    seed_slopes.append(slope)
    assert abs(slope - (pump_quanta - mean_n)) < 5e-3

# The same dynamics describes decay of a phonon into two thermal phonons.
mean_1, mean_2 = 0.4, 0.7
w1, w2 = thermal_weights(mean_1, 28), thermal_weights(mean_2, 28)
decay = [sum(w1[i] * w2[j] * transfer_rate(p, i, j)
             for i in range(28) for j in range(28)) for p in (1, 2)]
assert abs(decay[1] - decay[0] - (1 + mean_1 + mean_2)) < 2e-3

# --- Test: upward and downward strengths in harmonic and quartic wells ---
step = 0.1
grid = step * np.arange(-120, 121)
index = np.arange(len(grid))
separation = index[:, None] - index[None, :]
safe = np.where(separation == 0, 1, separation)
kinetic = np.where(separation == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * np.where(separation % 2 == 0, 1, -1) / (2 * step**2)


def well(quartic):
    energy, vec = np.linalg.eigh(
        kinetic + np.diag(grid**2 / 2 + quartic * grid**4))
    return energy, (vec.T @ (grid[:, None] * vec))**2


def strengths(levels, population):
    energy, x_squared = levels
    gap = energy[None, :] - energy[:, None]
    weighted = population[:, None] * x_squared
    return (weighted[gap > 0].sum(), weighted[gap < 0].sum(),
            (weighted * gap).sum())


def boltzmann(energy, kt):
    weight = np.exp(-(energy - energy[0]) / kt)
    return weight / weight.sum()


harmonic, anharmonic = well(0.0), well(0.1)
quartic_difference = []
for kt in (0.4, 1.5):
    up, down, _ = strengths(harmonic, boltzmann(harmonic[0], kt))
    occupation = 1 / np.expm1(1 / kt)
    assert abs(up - (occupation + 1) / 2) < 1e-6
    assert abs(down - occupation / 2) < 1e-6
    up, down, f_sum = strengths(anharmonic, boltzmann(anharmonic[0], kt))
    quartic_difference.append(up - down)
    assert abs(f_sum - 0.5) < 1e-6
assert abs(quartic_difference[1] / quartic_difference[0] - 1) > 0.01
nonthermal = np.zeros(len(grid))
nonthermal[[1, 5]] = 0.3, 0.7
up, down, _ = strengths(harmonic, nonthermal)
assert abs(up - down - 0.5) < 1e-6

# --- Test: gain from work done by a phonon driven in real time ---
field_p, field_s, test_chi, test_width, test_rho = 1.0, 0.7, 0.3, 0.05, 2.0
for test_phonon in (1.0, 1.03):
    def motion(t, y):
        field = field_p * np.cos(6*t) + field_s * np.cos(5*t)
        return [y[1], test_chi * field**2 / (2*test_rho)
                - test_width * y[1] - test_phonon**2 * y[0]]
    times = 2*np.pi * (95 + np.arange(256) / 256)
    path = solve_ivp(motion, (0, 2*np.pi*96), [0, 0], method="DOP853",
                     t_eval=times, rtol=1e-8, atol=1e-10)
    assert path.success
    field = field_p * np.cos(6*times) + field_s * np.cos(5*times)
    polarisation = test_chi * path.y[0] * field
    work = np.mean(-5 * field_s * np.sin(5*times) * polarisation)
    direct_gain = work / (field_p**2 * field_s**2 / 4)
    formula = raman_gain(6, 1, test_chi, test_width, test_phonon,
                         test_rho, 1, 1, 1)
    assert abs(direct_gain / formula - 1) < 2e-3

# --- Test: amplification and noise with an explicit phonon bath ---
coupling, spacing = 0.05, 0.05
bath = spacing * np.arange(-200, 201)
growth_rates = []
for damping in (1.0, 2.0):
    bath_coupling = np.sqrt(damping * spacing / (2*np.pi))
    matrix = np.zeros((len(bath) + 2, len(bath) + 2), complex)
    matrix[0, 1], matrix[1, 0] = -1j * coupling, 1j * coupling
    matrix[1, 2:] = matrix[2:, 1] = 1j * bath_coupling
    matrix[2:, 2:] = np.diag(1j * bath)
    row_early, row_late = expm(20*matrix)[0], expm(100*matrix)[0]
    power_gain = abs(row_late[0])**2
    growth = np.log(power_gain / abs(row_early[0])**2) / 80
    growth_rates.append(growth)
    assert abs(growth / (4*coupling**2 / damping) - 1) < 0.03
    noise = np.sum(np.abs(row_late[1:])**2) * (0.09 + 1)
    assert abs(noise / ((power_gain - 1) * 1.09) - 1) < 1e-6

# --- Silicon example: rough typical inputs ---
wavelength, power, area, length = 1550e-9, 0.3, 1.5e-12, 0.02
n_pump, n_stokes = 3.48, 3.47
phonon_300, fwhm_300, softening = 15.6e12, 105e9, 0.13e12
raman_a, lattice, atom_mass = 25e-20, 0.543e-9, 28.09 * sc.atomic_mass
direct_gap, gap_slope = 3.4, -0.4e-3
cell = lattice**3 / 4
density = atom_mass / 2 / cell
chi_300 = 4*np.pi * raman_a / cell
w_pump = 2*np.pi * sc.c / wavelength
omega_300 = 2*np.pi * phonon_300
photon_ev = sc.hbar * (w_pump - omega_300 / 2) / sc.e
intensity = power / area


def gap_at(temperature):
    return direct_gap + gap_slope * (temperature - 300)


def chi_ratio(temperature):
    def shape(gap):
        return gap / (gap**2 - photon_ev**2)**2
    return shape(gap_at(temperature)) / shape(direct_gap)


def chi_slope(gap, shift=1e-4):
    return (1/((gap + shift)**2 - photon_ev**2)
            - 1/((gap - shift)**2 - photon_ev**2)) / (2*shift)


assert abs(chi_slope(gap_at(400)) / chi_slope(direct_gap)
           / chi_ratio(400) - 1) < 1e-5


def spontaneous(w_s, chi1, omega, occupation):
    return (sc.hbar * w_s**4 * n_stokes * chi1**2 * (occupation + 1)
            / (32*np.pi**2 * n_pump * sc.c**4 * density * omega))


def silicon(temperature):
    half = bose(omega_300 / 2, temperature)
    half_ref = bose(omega_300 / 2, 300)
    omega = omega_300 - 2*np.pi * softening * 2 * (half - half_ref)
    width = 2*np.pi * fwhm_300 * (1 + 2*half) / (1 + 2*half_ref)
    chi1 = chi_300 * chi_ratio(temperature)
    args = (chi1, width, omega, density, n_pump, n_stokes, sc.c)
    occupation = bose(omega, temperature)
    return dict(n=occupation, half=half, omega=omega, width=width, chi=chi1,
                peak=raman_gain(w_pump, omega, *args),
                fixed=raman_gain(w_pump, omega_300, *args), args=args,
                spont=spontaneous(w_pump - omega, chi1, omega, occupation))


rows = {t: silicon(t) for t in (200, 300, 400)}
cold, room, hot = rows[200], rows[300], rows[400]
w_stokes = w_pump - omega_300

# Spontaneous scattering: mode counting with the integrated gain line,
# against radiation from the fluctuating dipole of a small volume.
for row, temperature in ((room, 300), (hot, 400)):
    om, wd = row["omega"], row["width"]
    line_area = quad(lambda w: raman_gain(w_pump, w, *row["args"]) / 1e-11,
                     0.5*om, 1.5*om, points=[om - 5*wd, om, om + 5*wd],
                     limit=400)[0] * 1e-11
    w_s = w_pump - om
    by_modes = (sc.hbar * w_s * (n_stokes * w_s / (2*np.pi*sc.c))**2
                * (row["n"] + 1) * line_area / (2*np.pi))
    levels = np.arange(200)
    weight = np.exp(-levels * sc.hbar * om / (sc.k * temperature))
    mean_up = np.sum(weight * (levels + 1)) / weight.sum()
    volume = 1e-21
    field_squared = 2 * intensity / (n_pump * sc.epsilon_0 * sc.c)
    dipole_squared = ((volume * sc.epsilon_0 * row["chi"])**2 * field_squared
                      * mean_up * sc.hbar / (2*density*volume*om))
    radiated = (n_stokes * w_s**4 * dipole_squared
                / (32*np.pi**2 * sc.epsilon_0 * sc.c**3))
    by_dipole = radiated / (volume * intensity)
    assert abs(by_modes / by_dipole - 1) < 0.01
    assert abs(row["spont"] / by_dipole - 1) < 1e-6

# Separate causes of the peak-gain change from 300 K to 400 K.
width_factor = room["width"] / hot["width"]
frequency_factor = ((w_pump - hot["omega"]) / w_stokes
                    * room["omega"] / hot["omega"])
chi_factor = (hot["chi"] / room["chi"])**2
gain_ratio = hot["peak"] / room["peak"]
thermal_ratio = (hot["n"] + 1) / (room["n"] + 1)
assert abs(width_factor * frequency_factor * chi_factor / gain_ratio - 1) < 1e-9
assert abs(np.log(width_factor)) > abs(np.log(chi_factor))
assert abs(np.log(chi_factor)) > abs(np.log(frequency_factor))

# Neglected effects, with rough typical coefficients.
tpa, lifetime, carrier_section = 0.7e-11, 1e-9, 1.5e-21
linear_loss = 0.3 * np.log(10) / 10 * 100
carriers = lifetime * tpa * intensity**2 / (2*sc.hbar*w_pump)
carrier_loss = carriers * carrier_section * (w_pump / w_stokes)**2
cross_loss = 2 * tpa * intensity
gain_length = room["peak"] * intensity
pump_loss = linear_loss + tpa*intensity + carriers*carrier_section
oxide_thickness, oxide_width, oxide_conductivity = 1e-6, 1.5e-6, 1.4
heating = power*pump_loss*oxide_thickness / (oxide_conductivity*oxide_width)
seed_power = 1e-3
depletion = room["peak"]*seed_power/area*length*w_pump/w_stokes
index_drift = 2 * 1.8e-4 * 100 / n_pump
noise_band = room["width"] / 4
pump_occupation = power / (sc.hbar*w_pump*noise_band)
mode_bound = 8*np.pi*n_pump**2*area / wavelength**2
residue = room["n"] * mode_bound / pump_occupation
guided_noise = gain_length*sc.hbar*w_stokes*(room["n"] + 1)*noise_band


def four_phonon_width(temperature, share=0.05):
    third = bose(omega_300 / 3, temperature)
    return (1 + 2*bose(omega_300 / 2, temperature)
            + share * (1 + 3*third + 3*third**2))


four_ratio = four_phonon_width(300) / four_phonon_width(400)

print(f"Seed slope, 12 pump quanta, n=0.09: {seed_slopes[0]:.3f}")
print(f"Seed slope, 12 pump quanta, n=2: {seed_slopes[1]:.3f}")
print(f"Quartic well (0.1 x^4), up-down, kT=0.4: {quartic_difference[0]:.4f}")
print(f"Quartic well (0.1 x^4), up-down, kT=1.5: {quartic_difference[1]:.4f}")
print(f"Bath model growth, damping 1 and 2: "
      f"{growth_rates[0]:.5f}, {growth_rates[1]:.5f}")
print(f"Pump wavelength: {wavelength*1e9:.0f} nm")
print(f"Stokes wavelength at 300 K: {2*np.pi*sc.c/w_stokes*1e9:.1f} nm")
print(f"Pump power, mode area: {power:.2f} W, {area*1e12:.1f} um2")
print(f"Pump intensity: {intensity*1e-10:.1f} MW/cm2")
print(f"Indices, pump and Stokes: {n_pump:.2f}, {n_stokes:.2f}")
print(f"Raman polarisability: {raman_a*1e20:.0f} angstrom2")
print(f"Lattice constant: {lattice*1e9:.3f} nm")
print(f"Reduced mass density: {density:.1f} kg/m3")
print(f"Raman derivative chi1: {chi_300*1e-10:.3f} per angstrom")
print(f"Softening constant C: {softening*1e-9:.0f} GHz")
print(f"Direct gap, slope: {direct_gap:.1f} eV, {gap_slope*1e3:.1f} meV/K")
for temperature, row in rows.items():
    print(f"{temperature} K: n={row['n']:.4f}, n_half={row['half']:.4f}")
    print(f"  phonon {row['omega']/(2e12*np.pi):.4f} THz, "
          f"FWHM {row['width']/(2e9*np.pi):.1f} GHz")
    print(f"  chi1 relative to 300 K: {row['chi']/chi_300:.4f}")
    print(f"  gain peak {row['peak']*1e11:.3f}, "
          f"fixed lasers {row['fixed']*1e11:.3f} cm/GW")
    print(f"  spontaneous efficiency, one polarisation: {row['spont']*1e-2:.3e} /(cm sr)")
print(f"200/300 K peak-gain ratio: {cold['peak']/room['peak']:.4f}")
print(f"400/300 K peak-gain ratio: {gain_ratio:.4f}")
print(f"  width factor: {width_factor:.4f}")
print(f"  frequency factor: {frequency_factor:.4f}")
print(f"  polarisability factor: {chi_factor:.4f}")
print(f"400/300 K ratio of n+1: {thermal_ratio:.4f}")
print(f"400/300 K gain if n+1 wrongly kept: {gain_ratio*thermal_ratio:.4f}")
print(f"400/300 K spontaneous ratio: {hot['spont']/room['spont']:.4f}")
print(f"400/300 K fixed-laser gain ratio: {hot['fixed']/room['fixed']:.4f}")
print(f"Raman gain in guide, 300 K: {gain_length/100:.4f} /cm")
print(f"Guided spontaneous power, 300 K: {guided_noise*1e7:.3f} nW/cm")
print(f"Cross two-photon loss: {cross_loss/100:.4f} /cm")
print(f"Free-carrier loss (1 ns lifetime): {carrier_loss/100:.4f} /cm")
print(f"Linear loss (0.3 dB/cm): {linear_loss/100:.4f} /cm")
print(f"Heating estimate, all pump loss as heat: {heating:.2f} K")
print(f"Pump depletion, 1 mW Stokes, 2 cm: {depletion:.2e}")
print(f"Index-squared drift over 100 K: {100*index_drift:.2f} %")
print(f"Width factor with trial 5% four-phonon term: {four_ratio:.4f}")
print(f"Reverse-spontaneous residue/gain, estimate: {residue:.2e}")
print("all good")
```

Printed output:

```
Seed slope, 12 pump quanta, n=0.09: 11.910
Seed slope, 12 pump quanta, n=2: 10.000
Quartic well (0.1 x^4), up-down, kT=0.4: 0.4079
Quartic well (0.1 x^4), up-down, kT=1.5: 0.3633
Bath model growth, damping 1 and 2: 0.00990, 0.00499
Pump wavelength: 1550 nm
Stokes wavelength at 300 K: 1686.0 nm
Pump power, mode area: 0.30 W, 1.5 um2
Pump intensity: 20.0 MW/cm2
Indices, pump and Stokes: 3.48, 3.47
Raman polarisability: 25 angstrom2
Lattice constant: 0.543 nm
Reduced mass density: 582.7 kg/m3
Raman derivative chi1: 7.849 per angstrom
Softening constant C: 130 GHz
Direct gap, slope: 3.4 eV, -0.4 meV/K
200 K: n=0.0239, n_half=0.1818
  phonon 15.6574 THz, FWHM 79.3 GHz
  chi1 relative to 300 K: 0.9631
  gain peak 10.295, fixed lasers 3.327 cm/GW
  spontaneous efficiency, one polarisation: 6.547e-08 /(cm sr)
300 K: n=0.0899, n_half=0.4028
  phonon 15.6000 THz, FWHM 105.0 GHz
  chi1 relative to 300 K: 1.0000
  gain peak 8.416, fixed lasers 8.416 cm/GW
  spontaneous efficiency, one polarisation: 7.550e-08 /(cm sr)
400 K: n=0.1835, n_half=0.6454
  phonon 15.5369 THz, FWHM 133.2 GHz
  chi1 relative to 300 K: 1.0388
  gain peak 7.189, fixed lasers 3.781 cm/GW
  spontaneous efficiency, one polarisation: 8.896e-08 /(cm sr)
200/300 K peak-gain ratio: 1.2233
400/300 K peak-gain ratio: 0.8543
  width factor: 0.7882
  frequency factor: 1.0044
  polarisability factor: 1.0791
400/300 K ratio of n+1: 1.0859
400/300 K gain if n+1 wrongly kept: 0.9277
400/300 K spontaneous ratio: 1.1783
400/300 K fixed-laser gain ratio: 0.4492
Raman gain in guide, 300 K: 0.1683 /cm
Guided spontaneous power, 300 K: 3.565 nW/cm
Cross two-photon loss: 0.0280 /cm
Free-carrier loss (1 ns lifetime): 0.0194 /cm
Linear loss (0.3 dB/cm): 0.0691 /cm
Heating estimate, all pump loss as heat: 1.42 K
Pump depletion, 1 mW Stokes, 2 cm: 1.22e-03
Index-squared drift over 100 K: 1.03 %
Width factor with trial 5% four-phonon term: 0.7591
Reverse-spontaneous residue/gain, estimate: 1.20e-06
all good
```
